# Why fixed Gaussian widths create false three-phonon decay in a chain: verification in Python

```python
"""
Result under test: a nearest-neighbour monatomic chain has no two-phonon decay,
yet a Gaussian of fixed width sigma gives a finite rate that grid refinement
does not remove. A width alpha*|v1-v2|*spacing gives a rate falling as 1/N at
zero temperature. At finite temperature an end-point term survives.

Hartree atomic units, hbar = 1. x = q*a/2 is the phase of wave number q, with
period pi; N is the number of cells. A parent phonon decays into children 1, 2.
mismatch = w1 + w2 - w0, with w the frequencies and v = dw/dx.
K, K2: first- and second-neighbour springs; K3: cubic constant of the bonds.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

M, K, K3 = 50000.0, 0.05, -0.15
K2_CONTROL = -0.0075
SIGMA, ALPHA = 1.0e-4, 0.5
TEMPERATURE = 300.0
W_MAX = 2 * np.sqrt(K / M)
A = np.pi * K3**2 / (8 * K**3)
ROOT2PI = np.sqrt(2 * np.pi)
HARTREE = const.physical_constants["Hartree energy"][0]
KT = const.k * TEMPERATURE / HARTREE
PER_PS = HARTREE / const.hbar * 1e-12


def branch(x, k2=0.0):
    """Frequency, its derivative in x, and the squared bond coupling."""
    x = np.mod(x, np.pi)
    s, c = np.sin(x), np.cos(x)
    b = k2 / K
    g = np.sqrt(1 + 4 * b * c**2)
    w = W_MAX * s * g
    v = W_MAX * (c * g - 4 * b * s**2 * c / g)
    return w, v, W_MAX**2 * s**2 / w


def grid_rate(n, N, sigma=None, alpha=None, k2=0.0, kT=0.0):
    """Broadened golden-rule decay rate of mode n on a ring of N cells."""
    j = np.arange(1, N)
    j = j[j != n]
    w0, _, c0 = branch(np.pi * n / N, k2)
    w1, v1, c1 = branch(np.pi * j / N, k2)
    w2, v2, c2 = branch(np.pi * ((n - j) % N) / N, k2)
    if alpha is None:
        width = np.full(len(j), sigma)
    else:
        width = alpha * np.abs(v1 - v2) * np.pi / N
    weight = c0 * c1 * c2
    if kT > 0:
        weight = weight * (1 + 1 / np.expm1(w1 / kT) + 1 / np.expm1(w2 / kT))
    ok = width > 0
    t = (w1 + w2 - w0)[ok] / width[ok]
    return A / N * np.sum(weight[ok] * np.exp(-t**2 / 2) / (ROOT2PI * width[ok]))


def mismatch_at(x1, x, k2=0.0):
    return branch(x1, k2)[0] + branch(x - x1, k2)[0] - branch(x, k2)[0]


def allowed_roots(x, k2):
    """Interior energy-conserving splits found from sign changes."""
    scan = (np.arange(3000) + 0.5) * np.pi / 3000
    f = mismatch_at(scan, x, k2)
    hits = np.where(f[:-1] * f[1:] < 0)[0]
    return [brentq(mismatch_at, scan[i], scan[i + 1], args=(x, k2),
                   xtol=1e-14) for i in hits]


def leak_sums(alpha):
    m = np.arange(1, 60)
    e = np.exp(-m**2 / (2 * alpha**2))
    return np.sum(m * e), 2 * np.sum(e) / (ROOT2PI * alpha)


def fixed_law(x, sigma):
    return (4 * A * W_MAX * sigma * (1 + np.cos(x)**2)
            / (np.pi * ROOT2PI * np.sin(x)**2))


def scaled_law(N, alpha):
    return 4 * A * W_MAX**2 * leak_sums(alpha)[0] / (ROOT2PI * alpha * N)


# Dispersion from diagonalization of the ring's dynamical matrix.
for k2 in (0.0, K2_CONTROL):
    n_ring = 20
    dyn = np.zeros((n_ring, n_ring))
    for i in range(n_ring):
        for step, spring in ((1, K), (2, k2)):
            p = (i + step) % n_ring
            dyn[i, i] += spring / M
            dyn[p, p] += spring / M
            dyn[i, p] -= spring / M
            dyn[p, i] -= spring / M
    numeric = np.sort(np.linalg.eigvalsh(dyn))[1:]
    formula = np.sort(branch(np.pi * np.arange(1, n_ring) / n_ring, k2)[0]**2)
    assert np.allclose(numeric, formula, rtol=1e-9, atol=1e-18)


# Coupling from explicit boson matrices acting in a truncated Fock space.
def fock_element_squared(parent, child1, child2, N, k2):
    modes = sorted({parent, child1, child2})
    levels = 4
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    ops = []
    for i in range(len(modes)):
        op = np.eye(1)
        for k in range(len(modes)):
            op = np.kron(op, lower if k == i else np.eye(levels))
        ops.append(op)
    total = 0
    for site in range(N):
        bond = 0
        for mode, op in zip(modes, ops):
            w = branch(np.pi * mode / N, k2)[0]
            theta = 2 * np.pi * mode / N
            amp = ((np.exp(1j * theta * (site + 1)) - np.exp(1j * theta * site))
                   / np.sqrt(2 * M * N * w))
            bond = bond + amp * op + np.conj(amp) * op.T
        total = total + K3 / 6 * bond @ bond @ bond
    shape = (levels,) * len(modes)
    start = [int(m == parent) for m in modes]
    end = [int(m == child1) + int(m == child2) for m in modes]
    element = total[np.ravel_multi_index(end, shape),
                    np.ravel_multi_index(start, shape)]
    return abs(element)**2


for parent, child1, child2 in ((3, 1, 2), (3, 5, 6), (2, 1, 1)):
    for k2 in (0.0, K2_CONTROL):
        product = np.prod([branch(np.pi * m / 8, k2)[2]
                           for m in (parent, child1, child2)])
        expected = A * product / (np.pi * 8)
        if child1 == child2:
            expected /= 2
        found = fock_element_squared(parent, child1, child2, 8, k2)
        assert np.isclose(found, expected, rtol=1e-9, atol=0)

# Forbidden decay, product form of the mismatch, and the concavity bound.
N = 200
dx = np.pi / N
smallest_ratio = np.inf
largest_scaled = 0.0
for n in range(1, N):
    j = np.arange(1, N)
    j = j[j != n]
    x, x1 = n * dx, j * dx
    w1, v1, _ = branch(x1)
    w2, v2, _ = branch(((n - j) % N) * dx)
    gap = w1 + w2 - branch(x)[0]
    assert np.all(gap > 0)
    first = 4 * np.sin(x1 / 2) * np.sin((x - x1) / 2) * np.sin(x / 2)
    second = 4 * np.sin((x1 - x) / 2) * np.sin((np.pi - x1) / 2) * np.cos(x / 2)
    assert np.allclose(gap / W_MAX, np.where(j < n, first, second), atol=1e-13)
    steps = np.where(j < n, np.minimum(j, n - j), np.minimum(j - n, N - j))
    change = np.abs(v1 - v2) * dx
    assert np.all(gap - steps * change > -1e-13 * W_MAX)
    ok = change > 0
    if np.any(ok):
        smallest_ratio = min(smallest_ratio,
                             np.min(gap[ok] / (steps[ok] * change[ok])))
    largest_scaled = max(largest_scaled, grid_rate(n, N, alpha=ALPHA))
assert largest_scaled <= 2 * scaled_law(N, ALPHA)

# The group-velocity difference is the slope of the mismatch.
for k2 in (0.0, K2_CONTROL):
    for x1 in (0.3, 0.9, 2.0):
        d = 1e-5
        slope = (mismatch_at(x1 + d, 1.2, k2) - mismatch_at(x1 - d, 1.2, k2)) / (2 * d)
        exact = branch(x1, k2)[1] - branch(1.2 - x1, k2)[1]
        assert abs(slope - exact) < 1e-7 * W_MAX

# Limits of the fixed-width and scaled-width sums (finite-width corrections ~1%).
narrow = 0.001 * W_MAX
assert abs(grid_rate(80000, 200000, sigma=narrow)
           / fixed_law(0.4 * np.pi, narrow) - 1) < 0.01
n_long, N_long, s_long = 3183, 100000, 0.003 * W_MAX
x_long = np.pi * n_long / N_long
long_law = A * W_MAX**3 * x_long**4 / (6 * np.pi * ROOT2PI * s_long)
assert abs(grid_rate(n_long, N_long, sigma=s_long) / long_law - 1) < 0.01
for tenth in (1, 4):
    ratio = grid_rate(tenth * 640, 6400, alpha=ALPHA) / scaled_law(6400, ALPHA)
    assert abs(ratio - 1) < 0.02
    coarse = grid_rate(tenth * 40, 400, sigma=SIGMA)
    fine = grid_rate(tenth * 160, 1600, sigma=SIGMA)
    assert abs(coarse / fine - 1) < 0.01

# Control chain: changed curvature opens a real decay channel.
x_control = 0.4 * np.pi
assert len(allowed_roots(x_control, 0.0)) == 0
roots = allowed_roots(x_control, K2_CONTROL)
assert len(roots) == 2
true_rate = 0.0
for r in roots:
    _, v1, c1 = branch(r, K2_CONTROL)
    _, v2, c2 = branch(x_control - r, K2_CONTROL)
    true_rate += (A * branch(x_control, K2_CONTROL)[2] * c1 * c2
                  / (np.pi * abs(v1 - v2)))
SIGMA_NARROW = 1.0e-7
sizes = range(200, 601, 10)
scaled_ratio = np.array([grid_rate(2 * N // 5, N, alpha=ALPHA, k2=K2_CONTROL)
                         for N in sizes]) / true_rate
narrow_ratio = np.array([grid_rate(2 * N // 5, N, sigma=SIGMA_NARROW,
                                   k2=K2_CONTROL) for N in sizes]) / true_rate
assert np.max(np.abs(scaled_ratio - 1)) < 0.05
assert np.ptp(narrow_ratio) > 1

# Ripple of the scaled-width sum around an allowed root.
for N in range(4000, 4201, 20):
    a_test = 0.35
    phase = roots[0] * N / np.pi
    k = np.arange(1, 6)
    predicted = 1 + 2 * np.sum(np.exp(-2 * np.pi**2 * a_test**2 * k**2)
                               * np.cos(2 * np.pi * k * phase))
    measured = grid_rate(2 * N // 5, N, alpha=a_test, k2=K2_CONTROL) / true_rate
    assert abs(measured - predicted) < 0.01

# End-point term at finite temperature.
thermal_limit = 2 * A * W_MAX * KT / np.pi
thermal_numeric = grid_rate(160000, 400000, sigma=narrow, kT=KT)
assert abs(thermal_numeric / thermal_limit - 1) < 0.02
thermal_scaled = grid_rate(2560, 6400, alpha=ALPHA, kT=KT)
assert abs(thermal_scaled / (thermal_limit * leak_sums(ALPHA)[1]) - 1) < 0.02

print(f"mass M = {M:.0f} electron masses")
print(f"springs K = {K} , control K2 = {K2_CONTROL} Ha/bohr^2")
print(f"cubic constant K3 = {K3} Ha/bohr^3")
print(f"top frequency w_m = {W_MAX:.4e} Ha")
print(f"rate prefactor A = {A:.3f} 1/Ha")
print(f"fixed width sigma = {SIGMA:.1e} Ha; scaled-width alpha = {ALPHA}")
print(f"conversion: 1 Ha = {PER_PS:.4e} 1/ps")
print(f"smallest mismatch/(steps*change per step), N=200: {smallest_ratio:.5f}")
for tenth in (1, 4):
    x = tenth * np.pi / 10
    print(f"q = {2 * tenth / 10:.1f} pi/a: frequency = {branch(x)[0]:.4e} Ha")
    print(f"  mismatch of equal split = {mismatch_at(x / 2, x):.4e} Ha")
    for N in (100, 400, 1600):
        f = grid_rate(tenth * N // 10, N, sigma=SIGMA)
        s = grid_rate(tenth * N // 10, N, alpha=ALPHA)
        print(f"  N={N}: fixed {f:.4e} Ha, scaled {s:.4e} Ha")
    print(f"  N=1600: fixed {f * PER_PS:.4f} 1/ps, scaled {s * PER_PS:.5f} 1/ps")
    print(f"  small-sigma law for fixed width = {fixed_law(x, SIGMA):.4e} Ha")
print(f"scaled-width law, N=1600 = {scaled_law(1600, ALPHA):.4e} Ha")
print(f"bound for all q, N=1600 = {2 * scaled_law(1600, ALPHA):.4e} Ha")
print(f"N=200: largest scaled rate over q = {largest_scaled:.4e} Ha")
print(f"N=200: bound = {2 * scaled_law(200, ALPHA):.4e} Ha")
for alpha in (1 / np.sqrt(12), 0.5, 1.0):
    S, R = leak_sums(alpha)
    ripple = 2 * np.exp(-2 * np.pi**2 * alpha**2)
    print(f"alpha={alpha:.4f}: S/alpha={S / alpha:.4e}, R={R:.4f}, ripple={ripple:.2e}")
print("control chain, q = 0.8 pi/a:")
print(f"  allowed children q1 = {2 * roots[0] / np.pi:.4f}, "
      f"{2 * roots[1] / np.pi:.4f} pi/a")
print(f"  true rate = {true_rate:.4e} Ha = {true_rate * PER_PS:.3f} 1/ps")
print(f"  fixed width, N=1600 = "
      f"{grid_rate(640, 1600, sigma=SIGMA, k2=K2_CONTROL):.4e} Ha")
print(f"  scaled width, N=1600 = "
      f"{grid_rate(640, 1600, alpha=ALPHA, k2=K2_CONTROL):.4e} Ha")
print("  rate/true rate, range over N = 200 to 600 in steps of 10:")
print(f"    scaled width: {scaled_ratio.min():.4f} to {scaled_ratio.max():.4f}")
print(f"    fixed {SIGMA_NARROW:.0e} Ha: {narrow_ratio.min():.4f} to "
      f"{narrow_ratio.max():.4f}")
print(f"temperature = {TEMPERATURE:.0f} K, kT = {KT:.4e} Ha")
print(f"  end-point limit, fixed width = {thermal_limit:.4e} Ha")
print(f"    = {thermal_limit * PER_PS:.3f} 1/ps")
print(f"  fixed sum, q=0.8 pi/a, sigma={narrow:.0e} Ha: {thermal_numeric:.4e} Ha")
print(f"  scaled sum, q=0.8 pi/a, N=6400: {thermal_scaled:.4e} Ha")
print(f"    = {thermal_scaled * PER_PS:.3f} 1/ps")
print("no test failed")
```

Output:

```
mass M = 50000 electron masses
springs K = 0.05 , control K2 = -0.0075 Ha/bohr^2
cubic constant K3 = -0.15 Ha/bohr^3
top frequency w_m = 2.0000e-03 Ha
rate prefactor A = 70.686 1/Ha
fixed width sigma = 1.0e-04 Ha; scaled-width alpha = 0.5
conversion: 1 Ha = 4.1341e+04 1/ps
smallest mismatch/(steps*change per step), N=200: 1.00014
q = 0.2 pi/a: frequency = 6.1803e-04 Ha
  mismatch of equal split = 7.7039e-06 Ha
  N=100: fixed 1.2093e-06 Ha, scaled 8.2480e-07 Ha
  N=400: fixed 1.2315e-06 Ha, scaled 2.8341e-07 Ha
  N=1600: fixed 1.2329e-06 Ha, scaled 7.5268e-08 Ha
  N=1600: fixed 0.0510 1/ps, scaled 0.00311 1/ps
  small-sigma law for fixed width = 1.4322e-04 Ha
q = 0.8 pi/a: frequency = 1.9021e-03 Ha
  mismatch of equal split = 4.4903e-04 Ha
  N=100: fixed 1.0144e-05 Ha, scaled 1.1724e-06 Ha
  N=400: fixed 1.0350e-05 Ha, scaled 3.0357e-07 Ha
  N=1600: fixed 1.0362e-05 Ha, scaled 7.6506e-08 Ha
  N=1600: fixed 0.4284 1/ps, scaled 0.00316 1/ps
  small-sigma law for fixed width = 8.6972e-06 Ha
scaled-width law, N=1600 = 7.6706e-08 Ha
bound for all q, N=1600 = 1.5341e-07 Ha
N=200: largest scaled rate over q = 6.0297e-07 Ha
N=200: bound = 1.2273e-06 Ha
alpha=0.2887: S/alpha=8.5866e-03, R=0.0069, ripple=3.86e-01
alpha=0.5000: S/alpha=2.7201e-01, R=0.2165, ripple=1.44e-02
alpha=1.0000: S/alpha=9.1189e-01, R=0.6011, ripple=5.35e-09
control chain, q = 0.8 pi/a:
  allowed children q1 = 0.2614, 0.5386 pi/a
  true rate = 1.4856e-03 Ha = 61.419 1/ps
  fixed width, N=1600 = 3.2954e-04 Ha
  scaled width, N=1600 = 1.5015e-03 Ha
  rate/true rate, range over N = 200 to 600 in steps of 10:
    scaled width: 0.9863 to 1.0150
    fixed 1e-07 Ha: 0.0000 to 5.4662
temperature = 300 K, kT = 9.5004e-04 Ha
  end-point limit, fixed width = 8.5504e-05 Ha
    = 3.535 1/ps
  fixed sum, q=0.8 pi/a, sigma=2e-06 Ha: 8.5463e-05 Ha
  scaled sum, q=0.8 pi/a, N=6400: 1.8512e-05 Ha
    = 0.765 1/ps
no test failed
```
